# Separating methane and water in mass channels 15 to 18: a program that tests the result

```python
"""Separation of methane and water in mass channels 15, 16, 17, 18.

Model: currents b = A x + e, with A the calibrated patterns (pA/nTorr),
x = (methane, water) partial pressures (nTorr), x >= 0, and e noise (pA).
Result under test: the nonnegative least-squares estimate xhat obeys
  |xhat - x| <= |e| / smin   and
  |xhat - x| / |x| <= kappa |e| / |A x|,  kappa = smax / smin,
where smax, smin are the singular values of A. Also tested: the two-gas
closed solution, species errors, calibration error, bias and fit check.
All instrument parameters are rough typical values, data are synthetic.
"""
import numpy as np
from scipy.optimize import nnls, minimize_scalar
from scipy.constants import e as charge, torr

rng = np.random.default_rng(12345)
norm = np.linalg.norm
noise = 0.20            # pA, standard deviation per channel reading
dwell = 0.10            # s per channel
parent = np.array([0.10, 0.08])     # pA/nTorr at m/z 16 and m/z 18
pattern = np.array([[0.85, 0.0], [1.0, 0.015], [0.012, 0.23], [0.0, 1.0]])
A_true = pattern * parent


def solve_two(A, b):
    """Closed nonnegative solution for two overlapping columns."""
    G, c = A.T @ A, A.T @ b
    det = G[0, 0] * G[1, 1] - G[0, 1] ** 2
    z = np.array([G[1, 1] * c[0] - G[0, 1] * c[1],
                  G[0, 0] * c[1] - G[0, 1] * c[0]]) / det
    if z[0] < 0:
        return np.array([0.0, max(0.0, c[1] / G[1, 1])]), z
    if z[1] < 0:
        return np.array([max(0.0, c[0] / G[0, 0]), 0.0]), z
    return z, z


def geometry(A):
    """Column norms and sine and cosine of the angle between columns."""
    n = norm(A, axis=0)
    cosine = A[:, 0] @ A[:, 1] / (n[0] * n[1])
    return n, np.sqrt(1 - cosine ** 2), cosine


# Calibration with pure gases: five pressures, 100 averaged scans at each
levels = np.array([100.0, 200.0, 300.0, 400.0, 500.0])
scans = 100
A = np.zeros((4, 2))
for gas in range(2):
    currents = np.outer(A_true[:, gas], levels)
    currents += rng.normal(0, noise / np.sqrt(scans), currents.shape)
    A[:, gas] = np.maximum(0, currents @ levels / (levels @ levels))
A = np.round(A, 5)
assert np.max(abs(A - A_true)) < 6 * noise / np.sqrt(scans) / norm(levels)

# Closed solution against the general active-set solver, all four outcomes
outcomes = set()
for _ in range(2000):
    M, b = rng.random((4, 2)), rng.normal(size=4)
    closed, _z = solve_two(M, b)
    assert np.allclose(closed, nnls(M, b)[0], atol=1e-8)
    outcomes.add(tuple(closed > 0))
assert len(outcomes) == 4

# Channel sets: bounds, sharpness, scaling and species errors
sets = {"15-18": [0, 1, 2, 3], "15-17": [0, 1, 2], "15-16": [0, 1]}
table = {}
for name, rows in sets.items():
    B = A[rows]
    U, sv, Vt = np.linalg.svd(B, full_matrices=False)
    kappa = sv[0] / sv[1]
    n, sine, cosine = geometry(B)
    assert np.isclose(kappa + 1 / kappa, (n @ n) / (n[0] * n[1] * sine))
    best = minimize_scalar(
        lambda t: np.linalg.cond(B * np.array([np.exp(t), 1.0])),
        bounds=(-8, 8), method="bounded", options={"xatol": 1e-9})
    balanced = np.sqrt((1 + cosine) / (1 - cosine))   # cot(theta/2)
    assert abs(best.fun - balanced) < 1e-4 * balanced
    assert abs(best.x - np.log(n[1] / n[0])) < 1e-3
    for _ in range(1000):
        x = rng.uniform(0, 400, 2) * (rng.random(2) > 0.3)
        err = rng.normal(size=len(rows)) * 10 ** rng.uniform(-2, 1)
        xhat = nnls(B, B @ x + err)[0]
        assert norm(B @ (xhat - x)) <= norm(U.T @ err) * (1 + 1e-8) + 1e-9
        assert norm(xhat - x) <= norm(err) / sv[1] * (1 + 1e-8) + 1e-8
        # the instrument has drifted away from the calibrated matrix
        drifted = B * np.maximum(0, 1 + 0.1 * rng.normal(size=B.shape))
        xhat = nnls(B, drifted @ x + err)[0]
        limit = (norm(err) + norm((drifted - B) @ x)) / sv[1]
        assert norm(xhat - x) <= limit * (1 + 1e-8) + 1e-8
    x = 400 * abs(Vt[0])
    for sign in (1, -1):
        err = sign * 1e-3 * U[:, 1]
        xhat = nnls(B, B @ x + err)[0]
        reached = norm(xhat - x) / norm(x) / (kappa * norm(err) / norm(B @ x))
        assert abs(reached - 1) < 1e-5
    species = noise / (n * sine)
    draws = rng.normal(0, noise, (20000, len(rows)))
    sampled = np.linalg.lstsq(B, draws.T, rcond=None)[0].std(axis=1)
    assert np.allclose(sampled, species, rtol=0.03)
    table[name] = (kappa, balanced, 1 / sv[1], species, 1 / sine)

# A noise vector for which the constraint enlarges the Euclidean error
B = A[:2]
x = np.array([0.0, 400.0])
b = B @ x + B @ np.array([-1.0, 0.0])
error_plain = norm(np.linalg.lstsq(B, b, rcond=None)[0] - x)
error_nonneg = norm(nnls(B, b)[0] - x)
assert np.isclose(error_nonneg, B[:, 0] @ B[:, 1] / (B[:, 1] @ B[:, 1]))
assert error_nonneg > error_plain

# Bias at zero methane, averaging before the fit, and residual statistics
species = table["15-18"][3]
records = A @ x + rng.normal(0, noise, (20000, 4))
bias_mc = np.mean([nnls(A, r)[0][0] for r in records])
bias = species[0] / np.sqrt(2 * np.pi)
assert abs(bias_mc / bias - 1) < 0.05
averaged = records.reshape(200, 100, 4).mean(axis=1)
bias_avg = np.mean([nnls(A, r)[0][0] for r in averaged])
assert abs(bias_avg - bias / 10) < 0.02 * species[0]
plain = np.linalg.lstsq(A, records.T, rcond=None)[0]
chi2 = np.sum((records.T - A @ plain) ** 2, axis=0) / noise ** 2
chi2_limit = -2 * np.log(0.01)
assert abs(chi2.mean() - 2) < 0.08
assert abs(np.mean(chi2 > chi2_limit) - 0.01) < 0.004

# Worked scan in the water half-cycle
x = np.array([60.0, 400.0])
b = np.round(A_true @ x + rng.normal(0, noise, 4), 2)
xhat, _z = solve_two(A, b)
G, c = A.T @ A, A.T @ b
assert np.allclose(xhat, nnls(A, b)[0])
assert np.all(abs(xhat - x) < 5 * species)
err = b - A_true @ x
mismatch = (A_true - A) @ x
bound = (norm(err) + norm(mismatch)) * table["15-18"][2]
assert norm(xhat - x) <= bound
chi2_scan = norm(b - A @ xhat) ** 2 / noise ** 2

# Late purge: first scan of a series whose plain methane value is negative
x_late = np.array([0.0, 40.0])
for attempt in range(1, 101):
    b_late = np.round(A_true @ x_late + rng.normal(0, noise, 4), 2)
    late, late_plain = solve_two(A, b_late)
    if late_plain[0] < 0:
        break
assert late_plain[0] < 0 and np.allclose(late, nnls(A, b_late)[0])

# Effects outside the model, sized for the worked scan
ideal = A @ x
ions = ideal.max() * 1e-12 * dwell / charge
shot = np.sqrt(charge * ideal.max() * 1e-12 / dwell) * 1e12
shot_mc = rng.poisson(ions, 20000).std() * charge / dwell * 1e12
assert abs(shot_mc / shot - 1) < 0.03 and shot < 0.1 * noise
fragments = np.full((4, 2), 1.10)
fragments[1, 0] = fragments[3, 1] = 1.0
drift_bias = nnls(A, (A * fragments) @ x)[0] - x
gauge = 1.10                       # gauge reads 10 percent high
gauge_bias = nnls(A / gauge, ideal)[0] - x
assert np.allclose(gauge_bias, (gauge - 1) * x)
decay = 2.0                        # s, decay time of both pressures
times = (np.arange(4) - 1.5) * dwell
scan_bias = nnls(A, ideal * np.exp(-times / decay))[0] - x
tma_pressure, tma_sens = 100.0, 0.02     # nTorr, pA/nTorr at m/z 15
b_tma = ideal + np.array([tma_pressure * tma_sens, 0, 0, 0])
x_tma = nnls(A, b_tma)[0]
chi2_tma = norm(b_tma - A @ x_tma) ** 2 / noise ** 2


def row(values, digits):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("parent sensitivity CH4, H2O (pA/nTorr):", row(parent, 2))
print("assumed CH4 pattern 15..18:", row(pattern[:, 0], 3))
print("assumed H2O pattern 15..18:", row(pattern[:, 1], 3))
print(f"noise per channel (pA): {noise:.2f}; dwell (s): {dwell:.2f}")
print("calibration pressures (nTorr):", row(levels, 0), "; scans each:", scans)
print("calibrated CH4 column (pA/nTorr):", row(A[:, 0], 5))
print("calibrated H2O column (pA/nTorr):", row(A[:, 1], 5))
n, sine, cosine = geometry(A)
print("column norms (pA/nTorr):", row(n, 5))
print(f"cos(theta): {cosine:.5f}; theta (deg):",
      f"{np.degrees(np.arccos(cosine)):.2f}")
for name, (kap, bal, amp, spec, infl) in table.items():
    print(f"set {name}: kappa {kap:.3f}; equal-norm kappa {bal:.3f}")
    print(f"  1/smin (nTorr/pA) {amp:.2f}; 1/sin(theta) {infl:.4f}")
    print("  std error CH4, H2O (nTorr):", row(spec, 2))
print("true pressures CH4, H2O (nTorr):", row(x, 0))
print("scan currents 15..18 (pA):", row(b, 2))
print("G11 G12 G22 (pA2/nTorr2):",
      f"{G[0, 0]:.6e} {G[0, 1]:.6e} {G[1, 1]:.6e}")
print("c1 c2 (pA2/nTorr):", row(c, 6))
print("estimate CH4, H2O (nTorr):", row(xhat, 2))
print("estimate CH4, H2O (uPa):", row(xhat * 1e-9 * torr * 1e6, 2))
print(f"CH4 from channel 16 alone (nTorr): {b[1] / A[1, 0]:.2f}")
print(f"noise norm, calibration misfit norm (pA): {norm(err):.3f}",
      f"{norm(mismatch):.3f}")
print(f"actual error norm, bound (nTorr): {norm(xhat - x):.2f} {bound:.2f}")
print(f"chi2 of scan: {chi2_scan:.2f}; 1% limit: {chi2_limit:.2f}")
print("late purge true CH4, H2O (nTorr):", row(x_late, 0))
print(f"late purge scan number: {attempt}; currents (pA):", row(b_late, 2))
print("late purge plain fit (nTorr):", row(late_plain, 2))
print("late purge nonnegative fit (nTorr):", row(late, 2))
print(f"zero-CH4 bias formula, sampled (nTorr): {bias:.3f} {bias_mc:.3f}")
print(f"bias, 100 scans averaged before fit (nTorr): {bias_avg:.3f}")
print("special noise, set 15-16, true CH4 0, H2O 400 nTorr:")
print(f"  error plain, nonnegative (nTorr): {error_plain:.2f}",
      f"{error_nonneg:.2f}")
print(f"shot noise in channel 18 (pA): {shot:.4f}")
print("bias, fragments +10% (nTorr):", row(drift_bias, 2))
print("bias, gauge reads 10% high (nTorr):", row(gauge_bias, 2))
print(f"bias, sequential scan, decay {decay:.1f} s (nTorr):",
      row(scan_bias, 2))
print(f"TMA (nTorr): {tma_pressure:.0f}; assumed m/z 15 sensitivity",
      f"(pA/nTorr): {tma_sens:.2f}")
print("bias from TMA (nTorr):", row(x_tma - x, 2))
print(f"chi2 from TMA alone, no noise: {chi2_tma:.1f}")
print("tests ok")
```

It prints:

```
parent sensitivity CH4, H2O (pA/nTorr): 0.10 0.08
assumed CH4 pattern 15..18: 0.850 1.000 0.012 0.000
assumed H2O pattern 15..18: 0.000 0.015 0.230 1.000
noise per channel (pA): 0.20; dwell (s): 0.10
calibration pressures (nTorr): 100 200 300 400 500 ; scans each: 100
calibrated CH4 column (pA/nTorr): 0.08499 0.09996 0.00121 0.00003
calibrated H2O column (pA/nTorr): 0.00000 0.00126 0.01836 0.07999
column norms (pA/nTorr): 0.13121 0.08208
cos(theta): 0.01398; theta (deg): 89.20
set 15-18: kappa 1.599; equal-norm kappa 1.014
  1/smin (nTorr/pA) 12.19; 1/sin(theta) 1.0001
  std error CH4, H2O (nTorr): 1.52 2.44
set 15-17: kappa 7.144; equal-norm kappa 1.063
  1/smin (nTorr/pA) 54.44; 1/sin(theta) 1.0019
  std error CH4, H2O (nTorr): 1.53 10.89
set 15-16: kappa 160.768; equal-norm kappa 2.720
  1/smin (nTorr/pA) 1225.27; 1/sin(theta) 1.5438
  std error CH4, H2O (nTorr): 2.35 245.05
true pressures CH4, H2O (nTorr): 60 400
scan currents 15..18 (pA): 5.33 6.83 7.27 31.65
G11 G12 G22 (pA2/nTorr2): 1.721677e-02 1.505649e-04 6.737077e-03
c1 c2 (pA2/nTorr): 1.145470 2.673767
estimate CH4, H2O (nTorr): 63.07 395.46
estimate CH4, H2O (uPa): 8.41 52.72
CH4 from channel 16 alone (nTorr): 68.33
noise norm, calibration misfit norm (pA): 0.569 0.027
actual error norm, bound (nTorr): 5.48 7.26
chi2 of scan: 0.16; 1% limit: 9.21
late purge true CH4, H2O (nTorr): 0 40
late purge scan number: 2; currents (pA): -0.25 -0.01 1.07 3.35
late purge plain fit (nTorr): -1.58 42.72
late purge nonnegative fit (nTorr): 0.00 42.69
zero-CH4 bias formula, sampled (nTorr): 0.608 0.623
bias, 100 scans averaged before fit (nTorr): 0.076
special noise, set 15-16, true CH4 0, H2O 400 nTorr:
  error plain, nonnegative (nTorr): 1.00 79.33
shot noise in channel 18 (pA): 0.0072
bias, fragments +10% (nTorr): 2.84 1.97
bias, gauge reads 10% high (nTorr): 6.00 40.00
bias, sequential scan, decay 2.0 s (nTorr): 3.14 -27.99
TMA (nTorr): 100; assumed m/z 15 sensitivity (pA/nTorr): 0.02
bias from TMA (nTorr): 9.87 -0.22
chi2 from TMA alone, no noise: 58.0
tests ok
```
